# How the on/off ratio of a Schottky-barrier switch changes with temperature

A memory cell stores one bit in the height of the Schottky barrier between a metal and an n-type semiconductor. Writing the cell changes the barrier from $\phi_{\rm off}$ to a lower value $\phi_{\rm on}=\phi_{\rm off}-\Delta$. Reading the cell means applying a small voltage $V$ and measuring the current density $J$. At 300 K the ratio $R=J_{\rm on}/J_{\rm off}$ is 1000.

Unless a part says otherwise, assume that

- the current in both states is thermionic: electrons pass over the barrier top, and none tunnel;
- the two states have the same area, electron mass and junction voltage, and differ only in barrier height;
- the shift $\Delta$ does not depend on temperature.

Energies are measured from the Fermi level of the metal, $q>0$ is the elementary charge, $k$ is Boltzmann's constant, and $V>0$ denotes forward bias, which raises the Fermi level of the semiconductor by $qV$. At 300 K and 400 K, $kT$ is 25.852 meV and 34.469 meV.

## Part (a)

**Question.** An electron at the barrier top with wave vector $\mathbf k$ has energy $E=\phi+\hbar^2k^2/2m$. Write the net current density as an integral over $\mathbf k$, and evaluate it for a barrier many $kT$ above both Fermi levels.

**Answer.** There are $2/(2\pi)^3$ states per unit volume of space and of $\mathbf k$-space, the 2 counting spin. Each occupied state carries a particle flux $\hbar k_z/m$ across the junction. Electrons from the semiconductor have occupation $f(E-qV)$, those from the metal $f(E)$, with $f(\epsilon)=1/(e^{\epsilon/kT}+1)$. The two streams run in opposite directions, so they are subtracted:

$$J=\frac{2q}{(2\pi)^3}\int_{k_z>0}\frac{\hbar k_z}{m}\,\big[f(E-qV)-f(E)\big]\,d^3k. \tag{1}$$

For $\epsilon\gg kT$ we may write $f(\epsilon)\approx e^{-\epsilon/kT}$, with an error of $e^{-\epsilon/kT}$ relative to $f$. The bracket becomes

$$e^{-\phi/kT}\left(e^{qV/kT}-1\right)e^{-\hbar^2k^2/2mkT},$$

and the integral splits into two factors. The transverse one is a product of two Gaussian integrals,

$$\iint e^{-\hbar^2(k_x^2+k_y^2)/2mkT}\,dk_x\,dk_y=\frac{2\pi mkT}{\hbar^2}.$$

In the longitudinal one, put $w=\hbar^2k_z^2/2m$, so that $(\hbar k_z/m)\,dk_z=dw/\hbar$:

$$\int_0^\infty\frac{\hbar k_z}{m}e^{-\hbar^2k_z^2/2mkT}dk_z=\frac1\hbar\int_0^\infty e^{-w/kT}dw=\frac{kT}{\hbar}.$$

Multiplying by $2q/(2\pi)^3=q/4\pi^3$ gives

$$J=A^*T^2e^{-\phi/kT}\left(e^{qV/kT}-1\right),\qquad A^*=\frac{qmk^2}{2\pi^2\hbar^3}. \tag{2}$$

## Part (b)

**Question.** Find $\Delta$ from the ratio at 300 K, and then the ratio at 400 K.

**Answer.** Write (2) for both states at the same $T$ and the same $V\neq0$, and divide. The factors $A^*$, $T^2$ and $e^{qV/kT}-1$ cancel:

$$R(T)=e^{(\phi_{\rm off}-\phi_{\rm on})/kT}=e^{\Delta/kT}. \tag{3}$$

At $T_1=300$ K,

$$\Delta=kT_1\ln R(T_1)=25.852\ \text{meV}\times6.9078=178.6\ \text{meV}.$$

With the same $\Delta$ at $T_2=400$ K,

$$\ln R(T_2)=\frac{\Delta}{kT_2}=\frac{T_1}{T_2}\ln R(T_1)
\quad\Longrightarrow\quad R(T_2)=R(T_1)^{T_1/T_2}. \tag{4}$$

Hence $\ln R(T_2)=0.75\times6.9078=5.1808$, and

$$R(400\ \text{K})=1000^{3/4}\approx178.$$

The logarithm of the ratio scales as $1/T$. The ratio itself does not; that scaling would have given 750.

Equation (4) contains neither the barrier heights nor the voltage. The ratio it predicts was tested on (1) itself, integrated numerically with the full Fermi functions for $\phi_{\rm off}=0.90$ eV. The shift was found by searching for the value that gives 1000 at 300 K. The ratio at 400 K then came out as 177.83, both at 0.10 V forward and at 0.5 V reverse bias.

## Part (c)

**Question.** Take $\phi_{\rm off}=0.90$ eV, $A^*=24.03$ A cm$^{-2}$ K$^{-2}$ (that is, $m=0.20$ electron masses) and $V=0.10$ V. Find the currents at both temperatures. Does the ratio fall because the on current falls?

**Answer.** The on barrier is $0.9000-0.1786=0.7214$ eV. For the off state at 300 K, (2) gives

$$J_{\rm off}=24.03\times300^2\times e^{-0.9000/0.025852}\left(e^{0.10/0.025852}-1\right)
\approx7.7\times10^{-8}\ \text{A/cm}^2.$$

The other three follow in the same way:

| | 300 K | 400 K | growth |
|---|---|---|---|
| $J_{\rm off}$ (A/cm²) | $7.70\times10^{-8}$ | $3.03\times10^{-4}$ | 3930 |
| $J_{\rm on}$ (A/cm²) | $7.70\times10^{-5}$ | $5.38\times10^{-2}$ | 699 |

The on current does not fall; it grows about 700 times. The ratio falls because the off current grows still more. By (2), the growth factor of either state is a common factor times $\exp[\phi(1/kT_1-1/kT_2)]$, which is larger for the higher barrier. The quotient of the two growth factors is therefore

$$\exp\left[\Delta\left(\frac1{kT_1}-\frac1{kT_2}\right)\right]=\frac{R(T_1)}{R(T_2)}=5.62,$$

in agreement with $3930/699$.

## Part (d)

**Question.** How fast does $R$ change per kelvin at 300 K and at 400 K? What shift would keep $R=1000$ at 400 K, and what would the ratio then be at 300 K? Discuss the limits of high and low temperature.

**Answer.** Differentiate $\ln R=\Delta/kT$ at fixed $\Delta$:

$$\frac1R\frac{dR}{dT}=-\frac{\Delta}{kT^2}=-\frac{\ln R}{T}. \tag{5}$$

This is $-6.91/300=-2.3\,\%$ per kelvin at 300 K, and $-5.18/400=-1.3\,\%$ per kelvin at 400 K.

A ratio of 1000 at 400 K needs

$$\Delta=34.469\ \text{meV}\times6.9078\approx238\ \text{meV},$$

one third more than before, since the required shift is proportional to $T$. By (4) with the temperatures exchanged, such a cell has $R=1000^{4/3}=10^4$ at 300 K. Under the stated assumptions, a cell that must keep a given ratio over a range of temperature has to be sized at the hottest point of the range.

As $T\to\infty$, (3) tends to 1: the shift becomes small beside $kT$, and the states can no longer be told apart. This limit is formal, because (2) requires $kT\ll\phi$. As $T\to0$, (3) grows without bound, but only while both currents remain thermionic. A current that does not freeze out, such as tunnelling or a leakage path, eventually exceeds the thermionic off current and limits the ratio.

## Part (e)

**Question.** Two assumptions are now relaxed, one at a time, with $R(300\ \text K)=1000$ held fixed. (i) The on state has a prefactor $c$ times that of the off state, for instance because it conducts over a larger part of the contact, $J$ being the current divided by the total contact area; take $c=2$. (ii) The shift drifts by $\alpha=-0.10$ meV/K. Find $R(400\ \text K)$ in each case. Could measurements of $R(T)$ tell the two cases apart?

**Answer.** (i) Now $R=c\,e^{\Delta/kT}$. The datum at $T_1$ gives $\Delta=kT_1\ln[R(T_1)/c]$, which for $c=2$ is 160.7 meV. At $T_2$,

$$R(T_2)=c\left[\frac{R(T_1)}{c}\right]^{T_1/T_2}=c^{\,1-T_1/T_2}\,R(T_1)^{T_1/T_2}. \tag{6}$$

For $c=2$ this is $2^{1/4}\times177.8\approx211$. Part of the ratio is now geometric and does not fade on heating.

(ii) The shift at 400 K is lower by $0.10\times100=10$ meV, so

$$R(400\ \text K)=177.8\times e^{-10/34.469}\approx133,$$

which is 25% below the value for a constant shift. An error of a few $kT/100$ in the shift thus matters at the level of a few per cent. A drift of the two barriers by the same amount would leave $\Delta$, and hence $R$, unchanged.

For a linear drift, write $\Delta(T)=\Delta_0+\alpha T$. Then

$$R=e^{(\Delta_0+\alpha T)/kT}=e^{\alpha/k}\,e^{\Delta_0/kT}.$$

This has the form of case (i) with $c=e^{\alpha/k}$. Here $k=25.852/300=0.0862$ meV/K, so $c=e^{-1.16}=0.31$, and $c^{1/4}=0.75$ reproduces the reduction just found. A plot of $\ln R$ against $1/T$ is a straight line in both cases, with slope $\Delta_0/k$ and intercept $\ln c$. A nonzero intercept shows that (4) does not apply, but $R(T)$ alone cannot say which of the two causes is at work.

## Part (f)

**Question.** The semiconductor of part (c) has relative permittivity 9.5, donor density $N=10^{16}$ cm$^{-3}$ and mobility $\mu=500$ cm²/Vs at 300 K, falling as $T^{-3/2}$ to 325 cm²/Vs at 400 K. Describe how the image force, tunnelling and diffusion alter the current. Given their computed sizes, find by how much they change the answer to (b).

**Answer.** *The barrier.* In the depletion layer, of width $W$, the electron energy $U$ obeys $U''=q^2N/\varepsilon$, with $U=U'=0$ at $x=W$. Hence $U=B(1-x/W)^2$ with $B=q^2NW^2/2\varepsilon$, and the field at the metal is $F=qNW/\varepsilon=\sqrt{2NB/\varepsilon}$. The band bending is $B=\phi-\xi-qV$, where $\xi$ is the depth of the Fermi level below the band edge in the bulk. The on state has the smaller $\phi$, hence the smaller $B$ and the weaker field.

*Image force.* An electron at distance $x$ from the metal is attracted by its image, which adds $-q^2/(16\pi\varepsilon x)$ to its energy. Near the metal the total is $B-qFx-q^2/(16\pi\varepsilon x)$. Setting the derivative to zero gives $x_m^2=q/(16\pi\varepsilon F)$. At this point the two negative terms are equal, so the top is lowered by

$$\delta=2qFx_m=\sqrt{\frac{q^3F}{4\pi\varepsilon}}. \tag{7}$$

The current gains a factor $e^{\delta/kT}$.

*Tunnelling.* By the substitution used in part (a), the flux per unit longitudinal energy is proportional to $e^{-E_z/kT}$. Electrons at a depth $u$ below the top pass with the semiclassical probability $e^{-S(u)}$, where $S=(2/\hbar)\int\sqrt{2m(U-E_z)}\,dx$ between the turning points. Relative to the flux over the top, the total is

$$P=1+\frac1{kT}\int_0^{B-\delta} e^{u/kT-S(u)}\,du,$$

where the upper limit is the depth of the bulk band edge below the top.

Reflection of electrons by the steep metal side of the barrier is neglected here; its possible size is given below.

*Diffusion.* Electrons must also be supplied through the depletion layer. With the diffusion constant $D=\mu kT/q$, the flux towards the metal is $\Phi=D(n'+nU'/kT)$. Multiplying by $e^{U/kT}$ turns the right side into a total derivative, $\Phi e^{U/kT}=D\,(n\,e^{U/kT})'$. Integrate from the top, where $U=U_m$ and $n=n_m$, to the bulk:

$$\frac{\Phi}{v_D}=n_s-n_m,\qquad v_D=\frac{D}{\int_{x_m}^{W}e^{(U-U_m)/kT}dx}.$$

Here $n_s$ is the density that the top would have in equilibrium with the bulk. Emission into the metal gives $\Phi=Pv_R(n_m-n_0)$. In it, $n_0$ is the density in equilibrium with the metal, $v_R=\sqrt{kT/2\pi m}$ is the mean of $v_z$ over the forward half of a Maxwell distribution normalised to all electrons, and tunnelling is taken to raise the emission velocity by $P$. Adding $\Phi/v_D$ and $\Phi/(Pv_R)$ eliminates $n_m$:

$$\Phi=\frac{Pv_R\,(n_s-n_0)}{1+Pv_R/v_D}. \tag{8}$$

Diffusion therefore multiplies the current by $G=1/(1+Pv_R/v_D)$. For a constant field the integral in $v_D$ is $kT/qF$, so $v_D=\mu F$: the weaker field of the on state makes its $G$ smaller.

*Sizes.* Numerical evaluation, with an error of about 0.001 in $G$, gives

| state | $\delta$ (meV) | $P$ | $G$ |
|---|---|---|---|
| off, 300 K | 27.50 | 1.265 | 0.704 |
| on, 300 K | 25.39 | 1.229 | 0.678 |
| off, 400 K | 26.83 | 1.179 | 0.590 |
| on, 400 K | 24.53 | 1.154 | 0.550 |

In this estimate each current is changed by $e^{\delta/kT}PG$, a factor between 1.3 and 2.6. Reflection can outweigh that gain, because the potential drops into the metal by more than an electronvolt within a distance short beside the electron wavelength. Its size is set mainly by the assumed depth of that drop; an abrupt step with no image force would pass still fewer electrons. If the wave equation is solved with the metal as a flat band 1 to 5 eV below the bulk band edge of the semiconductor, and with the same mass, $P$ falls to about 0.3 to 0.5 and the factor to between about 0.5 and 1.1. Both estimates use the static permittivity in the image force. An electron crosses the barrier top so quickly that a lower value may apply; with 5.35, the largest factor without reflection rises from 2.6 to 3.5. Across these estimates the currents lie between about half and 3.5 times the values of part (c), with a spread of a factor of three to five for any one state. Most of the change cancels in the ratio, which we first follow with the values in the table. At 300 K the ratio is multiplied by

$$c_1=e^{-(27.50-25.39)/25.852}\times\frac{1.229}{1.265}\times\frac{0.678}{0.704}=0.86,$$

and at 400 K, in the same way, by $c_2=0.85$. With the shift of part (b), the ratios would be about 860 and 152.

The question, however, fixes the ratio at 300 K as 1000. The shift must then be slightly larger, 182.5 meV, and the ratio at 400 K becomes 169, which is 5% below 178. Equation (6) explains why the change is so small. A correction that is nearly the same at both temperatures acts as a prefactor $c\approx0.86$, and enters the answer only as $c^{1/4}\approx0.96$. The small difference between $c_1$ and $c_2$ supplies most of the rest.

The 169 is itself an estimate, and a finer numerical grid raises it by about 0.5. The probability $e^{-S}$ is also too large near the top, where the uniform form $1/(1+e^{S})$ gives one half; with that form $P$ is only 1.03 to 1.07, yet the ratio at 400 K stays near 170. With reflection included as above, the ratio at 400 K is about 174, so the reduction is 2 to 5%. The diffusion factor is also rough, because the potential falls by $kT$ within a distance comparable to the mean free path. A simple model of random collisions raises $G$ by 10 to 15%, but moves the ratio by less than 1%.

## Part (g)

**Question.** Compare the model with a real metal contact on n-type GaN. Name an assumption that is at risk, and estimate how far it could move the answer.

**Answer.** A barrier somewhat below 1 eV, a mass near 0.2 electron masses and a doping of $10^{16}$ cm$^{-3}$ are rough typical values for such a contact; the mobility is moderate, and good layers exceed it. The shift $\Delta$ is set by the question and is not a measured property of GaN. Several neglected effects are small here. The peak field is 0.050 MV/cm, against a rough breakdown field of 3 MV/cm. The occupation at the barrier top is at most $1.5\times10^{-8}$ without the image force, which about doubles it, so the exponential tail used in (2) is safe. An undepleted layer 1 µm thick drops about 10 µV in the on state at 400 K, far below $kT/q$.

One assumption at risk is that the off current is purely thermionic, because real GaN contacts can leak along crystal defects. Let a leakage current $yJ_{\rm off}$ flow in parallel in both states at 300 K. A thermionic ratio of 1000 is then read as $(1000+y)/(1+y)$. This equals 900 for $y=100/899=0.11$, a leakage of only $8.6\times10^{-9}$ A/cm².

Suppose instead that the ratio read at 300 K, with this leakage present, is 1000. The thermionic ratio is then $1000(1+y)-y\approx1111$. If the leakage does not grow with temperature, it is negligible beside the off current of $3.0\times10^{-4}$ A/cm² at 400 K, and the ratio there is $1111^{3/4}\approx192$, which is 8% above 178. A larger leakage moves the answer further, as long as it stays below the thermionic off current at 400 K; for $y=1$ the ratio there is about $1999^{3/4}\approx299$.

Barrier heights that vary across the contact can matter as much. A Gaussian spread $\sigma$ multiplies a thermionic current by $e^{\sigma^2/2(kT)^2}$, which cancels in the ratio only if both states have the same spread. With 50 meV in the off state and 60 meV in the on state, and no leakage, a ratio of 1000 at 300 K would become about 152 at 400 K. Loss of the stored state during the time spent at 400 K is outside this model. Most of the computed values used in these answers are collected in the numerical output below; the estimates of reflection, of a lower permittivity and of the errors in part (f), and that of the barrier spread above, are not among them.

## Values computed for the example and the checks

```
temperatures: 300 K and 400 K
kT at 300 K: 25.852 meV
kT at 400 K: 34.469 meV
given ratio at 300 K: 1000
ln of given ratio: 6.9078
barrier shift: 0.1786 eV
shift/kT at 400 K: 5.1808
ratio at 400 K, formula: 177.83
ratio at 400 K, k-space integral: 177.83
wrong linear scaling would give: 750
relative mass: 0.20; permittivity: 9.5
Richardson constant: 24.03 A/(cm^2 K^2)
doping: 1.0e+16 cm^-3
mobility at 300 K: 500 cm^2/Vs
mobility at 400 K: 325 cm^2/Vs
off barrier: 0.9000 eV; on: 0.7214 eV
forward read voltage: 0.10 V
J off at 300 K: 7.700e-08 A/cm^2
J off at 400 K: 3.026e-04 A/cm^2
J on at 300 K: 7.700e-05 A/cm^2
J on at 400 K: 5.381e-02 A/cm^2
growth 300 to 400 K, off current: 3929.6 times
growth 300 to 400 K, on current: 698.8 times
quotient of growth factors: 5.623
on/off prefactor ratio tried: 2.0
  its shift: 0.1607 eV
  its ratio at 400 K: 211.5
shift drift tried: -0.10 meV/K
  its ratio at 400 K: 133.0
off 300 K: image lowering 27.50 meV
  tunnel factor 1.265, diffusion factor 0.704
off 400 K: image lowering 26.83 meV
  tunnel factor 1.179, diffusion factor 0.590
on 300 K: image lowering 25.39 meV
  tunnel factor 1.229, diffusion factor 0.678
on 400 K: image lowering 24.53 meV
  tunnel factor 1.154, diffusion factor 0.550
ratio at 300 K with these, same shift: 862.9
ratio at 400 K with these, same shift: 151.7
shift reset to give 1000 at 300 K: 0.1825 eV
ratio at 400 K after reset: 169.1
largest occupation at barrier top: 1.5e-08
series layer thickness: 1.0 um
series drop, on state, 400 K: 10.34 uV
peak field: 0.050 MV/cm
rough breakdown field: 3 MV/cm
leakage that cuts the 300 K ratio by 10%: 8.6e-09 A/cm^2
```
